# Completion times for internal oxidation of slabs, cylinders and spheres

## Problem

A dilute alloy contains a solute B at uniform mole fraction \(N_B\). Oxygen dissolves at the surface, where its mole fraction is held at \(N_s\), and diffuses inward with constant diffusivity \(D\). Where it meets B it reacts at once to form the oxide \(\mathrm{BO}_\nu\), so a sharp front separates an oxidized outer zone from an untouched core. The solute does not move, and the dissolved oxygen at the front is negligible compared with \(N_s\).

Three bodies are oxidized under the same conditions: a wide slab of half-thickness \(R\), exposed on both faces; a long cylinder of radius \(R\); and a sphere of radius \(R\). Oxidation is complete when the front reaches the mid-plane, axis or centre.

1. Treat the oxygen profile as quasi-steady and find the speed of the front.
2. Find the time at which the front reaches a given position. Show that the three completion times are in the ratio \(6:3:2\).
3. The front may become very fast near the centre. Determine whether this spoils the result, and bound the error of the quasi-steady treatment.
4. Evaluate the times for dilute Ni–Al at 1273 K in a powder pack of Ni and NiO, with \(R=100\ \mu\mathrm{m}\). Use the rough typical values \(D=1.0\times10^{-8}\ \mathrm{cm^2/s}\), \(N_s=5.0\times10^{-4}\), \(N_B=0.010\) and \(\nu=1.5\). Judge the effects that the model leaves out.

## Solution

### Conventions and the small parameter

Let \(r\) be the distance from the mid-plane, axis or centre, and let \(d=1,2,3\) denote slab, cylinder and sphere. The front is at \(r=\xi(t)\), with \(\xi(0)=R\). The area crossed by radial flow is proportional to \(r^{d-1}\); the constant factor is the same in every term of a balance and is dropped. The number of metal sites per volume is taken as uniform, so it cancels too, and mole fractions can be used in place of concentrations.

The algebra contains no \(\hbar\), electron mass or electron charge. It therefore reads the same in atomic units as in any other coherent units.

The small parameter is

\[
\varepsilon=\frac{N_s}{\nu N_B}.
\]

It compares the largest amount of oxygen that can be dissolved at a point with the amount bound there as oxide. When \(\varepsilon\ll1\), nearly all the oxygen that enters is used at the front, and little is needed to readjust the dissolved profile. This is the reason for the quasi-steady approximation.

### 1. Profile and front speed

Let \(N(r,t)\) be the mole fraction of dissolved oxygen. In the quasi-steady zone \(\xi<r<R\), no oxygen accumulates, so the inward flow is independent of \(r\):

\[
r^{d-1}D\frac{\partial N}{\partial r}=J .
\]

The sign is positive because \(N\) increases outward while oxygen flows inward. Divide by \(Dr^{d-1}\) and integrate from the front, where \(N=0\), to the surface, where \(N=N_s\):

\[
N_s=\frac{J}{D}\,g(\xi),\qquad g(\xi)=\int_\xi^R r^{1-d}\,dr,
\qquad\text{so}\qquad J=\frac{DN_s}{g(\xi)} .
\]

The function \(g\) acts as a diffusion resistance. For the three shapes it is

\[
g_1=R-\xi,\qquad g_2=\ln\frac R\xi,\qquad g_3=\frac1\xi-\frac1R .
\]

When the front moves inward by \(-d\xi\), it converts a volume \(\xi^{d-1}(-d\xi)\), which binds \(\nu N_B\) oxygen atoms per metal site. This oxygen is supplied by \(J\,dt\). Hence

\[
-\frac{d\xi}{dt}=\frac{DN_s}{\nu N_B}\,\frac{1}{\xi^{d-1}g(\xi)} .
\]

### 2. Times

Separate the variables. The front starts at \(R\) at \(t=0\), so

\[
t(\xi)=\frac{\nu N_B}{DN_s}\int_\xi^R s^{d-1}g(s)\,ds .
\]

Set \(x=\xi/R\) and \(T=\nu N_BR^2/(DN_s)\). With lengths measured in units of \(R\), the three integrals are as follows.

For the slab,

\[
\frac tT=\int_x^1(1-s)\,ds=\frac{(1-x)^2}{2}.
\]

For the cylinder, \(\int s\ln s\,ds=\tfrac12s^2\ln s-\tfrac14s^2\), and therefore

\[
\frac tT=-\int_x^1 s\ln s\,ds
=\left[\frac{s^2}{4}-\frac{s^2\ln s}{2}\right]_x^1
=\frac{1-x^2+2x^2\ln x}{4}.
\]

For the sphere, \(s^2(1/s-1)=s-s^2\), and therefore

\[
\frac tT=\int_x^1(s-s^2)\,ds
=\frac{1-x^2}{2}-\frac{1-x^3}{3}
=\frac{1-3x^2+2x^3}{6}.
\]

At completion \(x\to0\). Since \(x^2\ln x\to0\), the scaled times are \(1/2\), \(1/4\) and \(1/6\). Thus

\[
t_d=\frac{\nu N_BR^2}{2d\,DN_s},
\qquad
t_1:t_2:t_3=\frac12:\frac14:\frac16=6:3:2 .
\]

The last step multiplies all three terms by 12.

The common factor \(1/(2d)\) can be found without treating the shapes separately. The completion integral covers the region \(0<s<r<R\). Doing the \(s\) integral first gives

\[
\int_0^R s^{d-1}\int_s^R r^{1-d}\,dr\,ds
=\int_0^R r^{1-d}\,\frac{r^d}{d}\,dr
=\int_0^R\frac rd\,dr=\frac{R^2}{2d}.
\]

The factor \(r/d\) has a direct meaning. It is the volume inside radius \(r\) divided by the area at \(r\). All the oxygen bound inside \(r\) must pass through that area, and in a sphere each unit of area serves one third of the volume that it serves in a slab.

**Early times.** Let \(y=1-x\) be the scaled depth of the front. Expanding the three laws for small \(y\) gives

\[
\frac tT=\frac{y^2}{2}-\frac{(d-1)y^3}{6}+\dots
\]

All three bodies start with the same parabolic law, because a shallow zone does not feel the curvature. The ratio \(6:3:2\) thus belongs to completion and not to the time needed to reach a small depth.

**Equal volume per area.** The ratio also depends on what is held equal. If the bodies share the same volume-to-surface ratio \(\ell=R/d\) instead of the same \(R\), substitution of \(R=d\ell\) gives

\[
t_d=\frac{d\,\nu N_B\ell^2}{2DN_s},
\]

and the times are in the ratio \(1:2:3\). The sphere is now the slowest, since its radius is three times the half-thickness of the slab.

### 3. The fast front near the centre

In the slab, \(\xi^{d-1}g\to R\) as \(\xi\to0\), so the speed stays finite. In the cylinder and sphere, \(\xi\ln(R/\xi)\) and \(\xi(1-\xi/R)\) both tend to zero, so the quasi-steady speed diverges. The oxygen profile needs time to adjust, so the quasi-steady assumption is open to doubt in this last stage. The effect on the completion time can be bounded by a balance that does not assume a quasi-steady profile.

The same balance can include a slowly moving solute with diffusivity \(D_B\). Let \(n(r,t)\) be the mole fraction of dissolved solute, and define

\[
w=(\text{total oxygen})-\nu(\text{total solute})=N-\nu n .
\]

Oxide has dropped out because each bound B atom holds \(\nu\) oxygen atoms. Inflow of oxygen raises \(w\), and inflow of solute lowers it. Conservation inside radius \(r\) therefore reads

\[
\frac{d}{dt}\int_0^r w\,s^{d-1}ds
=r^{d-1}\frac{\partial}{\partial r}\left(DN-\nu D_Bn\right).
\]

Integrate from \(t=0\), when \(w=-\nu N_B\), to the true completion time \(t_{\rm end}\), when no dissolved solute remains and \(w=N(r,t_{\rm end})\). With

\[
\Phi(r)=\int_0^{t_{\rm end}}(DN-\nu D_Bn)\,dt,
\]

this gives

\[
r^{d-1}\Phi'(r)=\int_0^r\left[\nu N_B+N(s,t_{\rm end})\right]s^{d-1}ds .
\]

Divide by \(r^{d-1}\) and integrate from 0 to \(R\). The constant term gives \(\nu N_BR^2/(2d)\), as before. Call the contribution of the remaining dissolved oxygen \(S\):

\[
\Phi(R)-\Phi(0)=\frac{\nu N_BR^2}{2d}+S .
\]

At the surface \(N=N_s\), and the solute there is oxidized at once, so \(\Phi(R)=DN_st_{\rm end}\). At the centre there is no oxygen before completion, so \(\Phi(0)=-\nu D_B\int_0^{t_{\rm end}}n(0,t)\,dt\). The result is

\[
DN_st_{\rm end}+\nu D_B\int_0^{t_{\rm end}}n(0,t)\,dt
=\frac{\nu N_BR^2}{2d}+S .
\]

Oxygen diffuses in from a surface held at \(N_s\) and is consumed inside, so \(0\le N\le N_s\). It follows that \(0\le S\le N_sR^2/(2d)\), which is at most \(\varepsilon\) times the first term on the right.

For immobile solute, \(D_B=0\), and division by \(DN_s\) yields

\[
t_d\le t_{\rm end}\le(1+\varepsilon)\,t_d .
\]

The diverging speed therefore does no harm to the completion time when \(\varepsilon\) is small. The ratio \(6:3:2\) is the limit \(\varepsilon\to0\).

For mobile solute, \(n(0,t)\le N_B\), because solute drains from the core toward the front. Replacing \(n(0,t)\) by \(N_B\) and dropping \(S\ge0\) gives a lower bound:

\[
t_{\rm end}\ge\frac{t_d}{1+\beta},\qquad
\beta=\frac{\nu N_BD_B}{N_sD}.
\]

Solute that moves outward is oxidized closer to the surface, so its oxygen has less far to travel.

**The slab correction.** At completion the quasi-steady slab profile is \(N=N_sr/R\). Hence

\[
S=\int_0^R\int_0^r\frac{N_ss}{R}\,ds\,dr
=\int_0^R\frac{N_sr^2}{2R}\,dr=\frac{N_sR^2}{6}.
\]

Relative to \(\nu N_BR^2/2\), this is \(\varepsilon/3\). To leading order the slab takes \(1+\varepsilon/3\) times its quasi-steady time.

The time-dependent slab can also be solved in closed form. Let \(z=R-r\) be the depth and place the front at \(z=2\gamma\sqrt{Dt}\). The profile

\[
N=N_s\left[1-\frac{\operatorname{erf}\!\left(z/2\sqrt{Dt}\right)}{\operatorname{erf}\gamma}\right]
\]

satisfies the diffusion equation and both boundary values. The derivative of \(\operatorname{erf}u\) is \(2e^{-u^2}/\sqrt\pi\), so the balance at the front is

\[
\frac{DN_s\,e^{-\gamma^2}}{\sqrt{\pi Dt}\,\operatorname{erf}\gamma}
=\nu N_B\,\gamma\sqrt{\frac Dt},
\qquad\text{or}\qquad
\varepsilon=\sqrt\pi\,\gamma\,e^{\gamma^2}\operatorname{erf}\gamma .
\]

The immobile core does not influence the front, so this solution holds until the front reaches the mid-plane. Then \(R=2\gamma\sqrt{Dt_{\rm end}}\), and

\[
\frac{t_{\rm end}}{t_1}=\frac{R^2/(4D\gamma^2)}{R^2/(2D\varepsilon)}=\frac{\varepsilon}{2\gamma^2}.
\]

### 4. Dilute Ni–Al in a Ni/NiO pack

A mixture of Ni and NiO fixes the oxygen activity at the value where the two coexist. It supplies oxygen to the alloy without a driving force for an outer layer of NiO, as the constant \(N_s\) of the model requires. The value \(\nu=1.5\) corresponds to \(\mathrm{Al_2O_3}\).

With \(R=100\ \mu\mathrm m=1.0\times10^{-2}\ \mathrm{cm}\), the slab time is

\[
t_1=\frac{1.5\times0.010\times(1.0\times10^{-2})^2}
{2\times(1.0\times10^{-8})\times(5.0\times10^{-4})}\ \mathrm s
=1.5\times10^5\ \mathrm s .
\]

Division by 2 and 3 gives the other two:

- slab: \(1.5\times10^5\) s, or 42 h;
- cylinder: \(7.5\times10^4\) s, or 21 h;
- sphere: \(5.0\times10^4\) s, or 14 h.

These are comparisons of a foil 200 µm thick with a wire and a ball 200 µm in diameter. A foil exposed on one face has its whole thickness in place of \(R\), and takes four times as long as the foil exposed on both.

At half of its own completion time, the slab is 71% oxidized by volume, the cylinder 81% and the sphere 87.5%. The sphere value follows from \(x=1/2\): then \(1-3x^2+2x^3=1/2\), and the oxidized fraction is \(1-x^3=7/8\). The oxidized volume grows at a rate proportional to \(J=DN_s/g\). The second half of the time therefore converts less volume than the first, because the resistance \(g\) increases as the front moves inward.

**Dissolved oxygen.** Here \(\varepsilon=0.0333\), so for immobile solute the true times exceed the quasi-steady ones by at most 3.3%. A numerical solution of the time-dependent balance on 40 radial cells gives factors 1.011, 1.024 and 1.030 for slab, cylinder and sphere. The closed slab solution gives 1.0111, in agreement with \(1+\varepsilon/3\). The ratio becomes \(6.00:3.04:2.04\). At \(\varepsilon=0.2\) it is \(6.00:3.17:2.18\), so the departure grows with \(\varepsilon\), as it should.

**Solute motion.** A rough value \(D_B=2.0\times10^{-11}\ \mathrm{cm^2/s}\) gives \(\beta=0.060\). The same numerical balance now gives time factors 0.958, 0.966 and 0.972, which include the dissolved oxygen. The absolute times fall slightly below the simple formula, while the ratio, \(6.00:3.03:2.03\), hardly changes.

**The real alloy.** The inputs are rough, and the calculated hours are estimates rather than measurements. Several further effects matter:

- **Temperature.** With a rough activation energy of 2.3 eV for the product \(DN_s\), a sample 10 K hotter oxidizes 18% faster. This cancels in the ratio if all three samples are at the same temperature. If the slab alone were 10 K hotter, its entry would fall from 6 to about 5.1.
- **Spinel.** Near the surface, aluminium may form \(\mathrm{NiAl_2O_4}\), which binds two oxygen atoms per Al instead of 1.5. At fixed \(D\) and \(N_s\), the quasi-steady time can then rise by at most a factor \(2/1.5=1.33\), which puts the slab below about 56 h. This factor need not be the same for the three shapes, because the spinel may occupy different fractions of them.
- **Oxide particles.** They fill about 1.9% of the volume. This is a small obstruction while they remain separate. An alloy rich enough in aluminium to form a continuous outer alumina layer lies outside the model.
- **Fast interfaces.** Oxygen may travel along the boundaries between oxide rods and metal. For rods of radius 500 Å along the flow, with interfaces 5 Å wide, the interface fraction of the area is \(0.019\times2\times5/500\approx3.8\times10^{-4}\). Suppose that the interfaces hold the same mole fraction of oxygen as the metal. Transport would then double, and the times would halve, if interface diffusion were about \(2.6\times10^3\) times faster than diffusion in the metal. If oxygen gathers at the interfaces, a smaller ratio is enough. The ratio survives if the enhancement is uniform and equal in the three bodies.

For these inputs, solute motion and a shared temperature error therefore change the ratio less than the hours. Dissolved oxygen changes the hours by about 3% at most and the entries of the ratio by about 2% at most. Spinel, uneven interface transport and a temperature difference between the samples could change both the hours and the ratio more strongly. The computed values are collected in the numerical output below.

## Computed results

```
INPUTS (rough typical values; R chosen)
temperature = 1273 K
oxygen diffusivity D = 1.0e-08 cm2/s
solute diffusivity D_B = 2.0e-11 cm2/s
surface oxygen mole fraction N_s = 5.0e-04
solute mole fraction N_B = 0.010
oxygen atoms per solute atom nu = 1.5
half-thickness or radius R = 100 um
eps = N_s/(nu N_B) = 0.0333
QUASI-STEADY RESULTS
slab: scaled time by quadrature = 0.50000
cylinder: scaled time by quadrature = 0.25000
sphere: scaled time by quadrature = 0.16667
slab: completion = 41.67 h = 1.500e+05 s
cylinder: completion = 20.83 h = 7.500e+04 s
sphere: completion = 13.89 h = 5.000e+04 s
slab: oxidized at half time = 70.7 %
cylinder: oxidized at half time = 81.3 %
sphere: oxidized at half time = 87.5 %
TIME-DEPENDENT SIMULATION, IMMOBILE SOLUTE
slab: time / quasi-steady time = 1.011
cylinder: time / quasi-steady time = 1.024
sphere: time / quasi-steady time = 1.030
slab factor from similarity solution = 1.0111
time ratio = 6.00 : 3.04 : 2.04
time ratio at eps = 0.2: 6.00 : 3.17 : 2.18
NEGLECTED EFFECTS
solute mobility parameter beta = 0.060
slab: time factor, mobile solute = 0.958
cylinder: time factor, mobile solute = 0.966
sphere: time factor, mobile solute = 0.972
time ratio, mobile solute = 6.00 : 3.03 : 2.03
oxide volume fraction = 1.9 %
activation energy of D*N_s = 2.3 eV
rate increase for 10 K hotter = 18 %
largest spinel factor on nu N_B = 1.33
assumed oxide rod radius = 500 angstrom
assumed interface width = 5 angstrom
interface area fraction = 3.8e-04
interface D / bulk D to double transport = 2.6e+03
```
